# Why unwrapping in a fluctuating box inflates apparent diffusion: verification in Python

```python
# Unwrapping in a fluctuating cubic box, one axis. Frames i, spacing dt.
# L_i = Lb + lam_i, <lam_i lam_{i+k}> = sig^2 C_k, eps = sig/Lb, dL_i = L_{i+1}-L_i.
# Scaled coordinate s = n + f (n integer, |f|<=1/2), Gaussian steps of variance a^2,
# wrapped w = L f, D = <L^2> a^2/(2 dt).
# LAT: u = w + n L.  NEAR: image nearest the previous u.  TOR: sum of minimum-image dw.
# Under test: du_LAT - du_TOR = n dL;  eps = sqrt(kT/(B V))/3;
#  MSD_LAT(i,k) = k<L^2>a^2 + 2 sig^2 (1-C_k)(1/12 + i a^2);
#  averaged over all origins i of a run, its long-lag slope is Lb^2 a^2;
#  NEAR: wrong image with p = erfc(1/sqrt(8v)), v = a^2 + 2 eps^2 (1-C_1) s^2,
#        saturating at D = <L^2>/(24 dt);
#  MSD_TOR(k) = k<L^2>a^2 + sig^2 sum G h, independent of the time origin.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.signal import lfilter
from scipy.special import erfc

rng = np.random.default_rng(12345)
M = np.arange(1, 401)

def acf(p1, p2, K):  # autocorrelation of x_i = p1 x_{i-1} + p2 x_{i-2} + noise
    c = np.ones(K + 2)
    c[1] = p1 / (1 - p2)
    for k in range(2, K + 2):
        c[k] = p1 * c[k - 1] + p2 * c[k - 2]
    return c

def box(Lb, sig, p1, p2, N, R):
    burn = 150 if p2 else 40
    amp = sig * np.sqrt((1 + p2) * ((1 - p2) ** 2 - p1 ** 2) / (1 - p2))
    x1, x2, out = np.zeros(R), np.zeros(R), np.empty((N + 1, R))
    for i in range(-burn, N + 1):
        x1, x2 = p1 * x1 + p2 * x2 + amp * rng.standard_normal(R), x1
        if i >= 0:
            out[i] = Lb + x1
    return out

def walk(L, a, n0=0, cart=0.0):  # cart > 0: Cartesian steps of that width instead
    ds = rng.standard_normal(L[1:].shape)
    ds = ds * cart / L[1:] if cart else ds * a
    s0 = n0 + rng.uniform(-0.5, 0.5, (1, L.shape[1]))
    s = np.vstack([s0, s0 + np.cumsum(ds, axis=0)])
    n = np.rint(s)
    return L * (s - n), n

def tor(w, L, u0):
    d = np.diff(w, axis=0)
    d -= L[1:] * np.rint(d / L[1:])
    return np.vstack([u0[None], u0 + np.cumsum(d, axis=0)])

def near(w, L, u0):
    u = np.empty_like(w)
    u[0] = cur = u0
    for i in range(1, len(w)):
        cur = w[i] - L[i] * np.rint((w[i] - cur) / L[i])
        u[i] = cur
    return u

def mean_se(x):
    return x.mean(), x.std(ddof=1) / np.sqrt(x.size)

def check(x, pred, rel=0.0):  # 4.5 standard errors plus a stated leading-order allowance
    m, se = mean_se(x)
    assert abs(m - pred) < 4.5 * se + rel * abs(pred), (m, se, pred)
    return m, se

def msd(u, k):
    return ((u[k:] - u[:-k]) ** 2).mean(axis=0)

def h(k, a):
    return 1 / 12 if k == 0 else np.sum(np.exp(-2 * (np.pi * M * a) ** 2 * k) / (2 * (np.pi * M) ** 2))

def msd_lat(Lb, sig, C, a, k, i):
    return k * (Lb**2 + sig**2) * a**2 + 2 * sig**2 * (1 - C[k]) * (1 / 12 + i * a**2)

def msd_tor(Lb, sig, C, a, k):
    ex = k * 2 * (1 - C[1]) / 12
    ex += 2 * sum((k - j) * (2 * C[j] - C[j + 1] - C[j - 1]) * h(j, a) for j in range(1, k))
    return k * (Lb**2 + sig**2) * a**2 + sig**2 * ex

def tor_rate(sig, rho, a):
    q = np.exp(-2 * (np.pi * M * a) ** 2)
    return sig**2 * ((1 - rho) / 6 - (1 - rho) ** 2 * np.sum(q / ((np.pi * M) ** 2 * (1 - rho * q))))

# increment identities on an explicit rescale-move-wrap propagation with an image counter
L = box(1.0, 0.01, 0.5, 0.0, 300, 200)
w, n = np.empty_like(L), np.zeros_like(L)
d = 0.03 * rng.standard_normal(L[1:].shape)
w[0] = L[0] * rng.uniform(-0.5, 0.5, 200)
for i in range(300):
    x = w[i] * L[i + 1] / L[i] + d[i]
    m = np.rint(x / L[i + 1])
    w[i + 1], n[i + 1] = x - m * L[i + 1], n[i] + m
dL, uL, uT = np.diff(L, axis=0), w + n * L, tor(w, L, w[0])
assert np.abs(n).max() >= 1
assert np.allclose(np.diff(uL - uT, axis=0), n[:-1] * dL, atol=1e-12)
assert np.allclose(np.diff(uT, axis=0) - d, dL * w[:-1] / L[:-1], atol=1e-12)
assert np.allclose(near(w, L, w[0]), uL, atol=1e-12)  # no wrong image at small n

# autocorrelation of the wrapped coordinate by direct quadrature
f = (np.arange(2000) + 0.5) / 2000 - 0.5
z = np.linspace(-7, 7, 1001)
wt = np.exp(-z**2 / 2) / np.exp(-z**2 / 2).sum()
for a, k in ((0.0213, 1), (0.0817, 3)):
    y = f[:, None] + a * np.sqrt(k) * z
    assert abs((f[:, None] * (y - np.rint(y))).mean(axis=0) @ wt - h(k, a)) < 1e-4

# LAT and TOR against sampling, monotone and oscillating box correlation
N, R = 200, 10000
for p1, p2 in ((0.3, 0.0), (1.8 * np.cos(0.6), -0.81)):
    C = acf(p1, p2, N)
    L = box(1.0, 0.1, p1, p2, N, R)
    w, n = walk(L, 0.05)
    u = w + n * L
    for k in (1, 5, 40):
        check(msd(u, k), msd_lat(1.0, 0.1, C, 0.05, k, (N - k) / 2))
    for i in (0, 190):
        check((u[i + 5] - u[i]) ** 2, msd_lat(1.0, 0.1, C, 0.05, 5, i))
    if p2 == 0:
        check((msd(u, 60) - msd(u, 20)) / 40, 0.05**2)  # long-lag slope is Lb^2 a^2
        assert msd(u, 1).mean() > 2 * 0.05**2           # while the one-frame value is more than doubled
    L = box(1.0, 0.08, p1, p2, N, R)
    w, n = walk(L, 0.02)
    u = tor(w, L, w[0])
    for k in (1, 10, 200):
        mT, seT = check(msd(u, k), msd_tor(1.0, 0.08, C, 0.02, k))
    for i in (0, 190):
        check((u[i + 10] - u[i]) ** 2, msd_tor(1.0, 0.08, C, 0.02, 10))
    if p2 == 0:
        base, rate = 1.0064 * 0.02**2, tor_rate(0.08, p1, 0.02)
        assert mT - 200 * base > 5 * seT                # the residual bias is real
        check((msd(u, 120) - msd(u, 40)) / 80, base + rate)
        inc = msd_tor(1, 0.08, C, 0.02, 100) - msd_tor(1, 0.08, C, 0.02, 99) - base
        assert abs(inc / rate - 1) < 1e-8 and 0 < rate < 0.08**2 * (1 - p1) / 6
        print(f"test model eps 0.08, a 0.02, rho 0.3: TOR long-lag bias {rate/base:.4f}")
        w, n = walk(L, 0, cart=np.sqrt(base))           # Cartesian steps: O(eps^2) change
        check(msd(tor(w, L, w[0]), 100), msd_tor(1.0, 0.08, C, 0.02, 100), 0.01)

# worked example, round model parameters
Lb, B, T, D, dt, tauL = 12.0, 0.05, 1200.0, 0.5, 1.0, 1.0
kT, V0 = sc.k * T / sc.e, Lb**3
eps = np.sqrt(kT / (B * V0)) / 3
sig, rho = eps * Lb, np.exp(-dt / tauL)
L2 = Lb**2 + sig**2
a = np.sqrt(2 * D * dt / L2)
C = acf(rho, 0.0, 200)
wV = lambda x, p: (x**(1 / 3) - 1)**p * np.exp(-B * V0 * (x * np.log(x) - x + 1) / kT)
mom = [quad(wV, 0.6, 1.5, args=(p,), points=[1.0])[0] for p in (0, 1, 2)]
eps_q = np.sqrt(mom[2] / mom[0] - (mom[1] / mom[0]) ** 2)
assert abs(eps_q / eps - 1) < 0.01  # corrections are O(kT/BV)
SI = sc.angstrom**2 / sc.pico
print(f"Lb {Lb} A, B {B} eV/A^3, T {T} K, D {D} A^2/ps = {D*SI:.2e} m^2/s")
print(f"dt {dt} ps, box correlation time {tauL} ps, rho {rho:.5f}")
print(f"kT {kT:.5f} eV, V {V0:.0f} A^3, BV {B*V0:.1f} eV")
print(f"eps {eps:.5f} (quadrature {eps_q:.5f}), eps^2 {eps**2:.4e}, sig {sig:.4f} A")
print(f"<L^2> {L2:.4f} A^2, a {a:.5f}, a^2 {a*a:.6f}")
print(f"rms dL per frame {sig*np.sqrt(2*(1-rho)):.4f} A, relative {eps*np.sqrt(2*(1-rho)):.5f}")
for Nf in (50, 1000, 100000):
    print(f"run {Nf*dt:.0f} ps: final rms s {np.sqrt(1/12+Nf*a*a):.3f}, LAT D(1 ps) "
          f"{msd_lat(Lb,sig,C,a,1,(Nf-1)/2)/(2*dt):.4f} A^2/ps")
Nstar = brentq(lambda x: msd_lat(Lb, sig, C, a, 1, (x - 1) / 2) - 4 * D * dt, 2, 1e8)
assert abs(Nstar * eps**2 * (1 - rho) - 1) < 0.01
print(f"LAT doubling run at lag 1 ps: {Nstar*dt:.0f} ps, estimate {dt/(eps**2*(1-rho)):.0f} ps")
print(f"LAT long-lag slope D {Lb**2*a*a/(2*dt):.5f} A^2/ps")

vth = lambda s: a * a + 2 * eps**2 * (1 - rho) * s * s
pw = lambda s: erfc(1 / np.sqrt(8 * vth(s)))
for n0 in (15, 30, 60):  # one NEAR frame; allowances cover the 1/L nonlinearity
    S, s0 = 1000000, n0 + 0.2
    lam = sig * rng.standard_normal(S)
    L = Lb + np.vstack([lam, rho * lam + sig * np.sqrt(1 - rho**2) * rng.standard_normal(S)])
    s = np.vstack([np.full(S, s0), s0 + a * rng.standard_normal(S)])
    w = L * (s - np.rint(s))
    u = near(w, L, L[0] * s0)
    one = Lb**2 * (1 / 12 + np.sum((-1.0)**M * np.exp(-2 * (np.pi * M)**2 * vth(s0)) / (np.pi * M)**2))
    pm = check(1.0 * (np.rint((u[1] - w[1]) / L[1]) != np.rint(s[1])), pw(s0), 0.03)[0]
    mm = check((u[1] - u[0]) ** 2, one, 0.01)[0]
    print(f"NEAR s {s0}: v {vth(s0):.4f}, p {pw(s0):.4f} (sampled {pm:.4f})")
    print(f"NEAR s {s0}: one-frame MSD {one:.3f} A^2 (sampled {mm:.3f} A^2)")
nc = brentq(lambda s: pw(s) - a * a, 1, 200)
print(f"NEAR onset n_c {nc:.2f}, v {vth(nc):.4f}, t_c {nc**2/a**2*dt:.0f} ps")
Dsat = L2 / (24 * dt)
for n0 in (int(round(nc)), 300):
    L = box(Lb, sig, rho, 0.0, 100, 12000)
    w, n = walk(L, a, n0)
    u = near(w, L, w[0] + n[0] * L[0])
    x = (u[100] - u[0]) ** 2 / (200 * dt)
    if n0 == 300:
        check(x, Dsat, 0.01)
    else:
        assert 1.5 < x.mean() / D < 2.6  # onset is an order estimate: about a doubling
    print(f"NEAR started at n {n0}: D(100 ps) {x.mean():.3f} +- {mean_se(x)[1]:.3f} A^2/ps")
print(f"NEAR saturation D {Dsat:.4f} A^2/ps = {Dsat*SI:.3e} m^2/s, ratio {Dsat/D:.2f}")
bias = tor_rate(sig, rho, a) / (2 * D * dt)
print(f"TOR long-lag relative bias {bias:.3e}, bound {sig**2*(1-rho)/(12*D*dt):.3e}")
print(f"TOR long-lag D {D*(1+bias):.5f} A^2/ps = {D*(1+bias)*SI:.4e} m^2/s")
print(f"TOR missed-image probability per frame at f=1/2: {pw(0.5):.1e}")

# full run of 1e5 frames, independent replicas, processed in chunks
Nf, R, ch, K = 100000, 120, 5000, 100
lam0 = sig * rng.standard_normal(R)
zi, Ll, sl = rho * lam0[None], Lb + lam0, rng.uniform(-0.5, 0.5, R)
uTl = uNl = Ll * sl
acc1, accK = np.zeros((3, R)), np.zeros((3, R))
for _ in range(Nf // ch):
    lam, zi = lfilter([sig * np.sqrt(1 - rho**2)], [1, -rho], rng.standard_normal((ch, R)), axis=0, zi=zi)
    L = np.vstack([Ll, Lb + lam])
    s = np.vstack([sl, sl + np.cumsum(a * rng.standard_normal((ch, R)), axis=0)])
    n = np.rint(s)
    w = L * (s - n)
    us = (w + n * L, near(w, L, uNl), tor(w, L, uTl))
    for j, u in enumerate(us):
        acc1[j] += (np.diff(u, axis=0) ** 2).sum(axis=0)
        accK[j] += (np.diff(u[::K], axis=0) ** 2).sum(axis=0)
    Ll, sl, uNl, uTl = L[-1], s[-1], us[1][-1], us[2][-1]
D1, DK = acc1 / (2 * dt * Nf), accK / (2 * dt * Nf)
print(f"simulated run {Nf*dt:.0f} ps, {R} replicas")
for k, X in ((1, D1), (K, DK)):
    pL = msd_lat(Lb, sig, C, a, k, (Nf - k) / 2) / (2 * k * dt)
    pT = msd_tor(Lb, sig, C, a, k) / (2 * k * dt)
    (mL, sL), (mN, sN), (mT, sT) = check(X[0], pL), mean_se(X[1]), check(X[2], pT)
    print(f"lag {k*dt:.0f} ps LAT  D {mL:.4f} +- {sL:.4f}, formula {pL:.4f} A^2/ps")
    print(f"lag {k*dt:.0f} ps NEAR D {mN:.4f} +- {sN:.4f} A^2/ps")
    print(f"lag {k*dt:.0f} ps TOR  D {mT:.4f} +- {sT:.4f}, formula {pT:.4f} A^2/ps")
    assert mN < 1.1 * Dsat
gap, se = mean_se(DK[1] - DK[0])
assert gap > 3 * se and DK[1].mean() > 1.5 * D  # wrong images survive at long lag
print("tests ok")
```

It prints:

```
test model eps 0.08, a 0.02, rho 0.3: TOR long-lag bias 0.2001
Lb 12.0 A, B 0.05 eV/A^3, T 1200.0 K, D 0.5 A^2/ps = 5.00e-09 m^2/s
dt 1.0 ps, box correlation time 1.0 ps, rho 0.36788
kT 0.10341 eV, V 1728 A^3, BV 86.4 eV
eps 0.01153 (quadrature 0.01153), eps^2 1.3298e-04, sig 0.1384 A
<L^2> 144.0191 A^2, a 0.08333, a^2 0.006944
rms dL per frame 0.1556 A, relative 0.01297
run 50 ps: final rms s 0.656, LAT D(1 ps) 0.5031 A^2/ps
run 1000 ps: final rms s 2.651, LAT D(1 ps) 0.5430 A^2/ps
run 100000 ps: final rms s 26.352, LAT D(1 ps) 4.7035 A^2/ps
LAT doubling run at lag 1 ps: 11875 ps, estimate 11896 ps
LAT long-lag slope D 0.49993 A^2/ps
NEAR s 15.2: v 0.0458, p 0.0195 (sampled 0.0196)
NEAR s 15.2: one-frame MSD 6.188 A^2 (sampled 6.187 A^2)
NEAR s 30.2: v 0.1603, p 0.2117 (sampled 0.2117)
NEAR s 30.2: one-frame MSD 11.383 A^2 (sampled 11.376 A^2)
NEAR s 60.2: v 0.6162, p 0.5242 (sampled 0.5249)
NEAR s 60.2: one-frame MSD 12.000 A^2 (sampled 12.005 A^2)
NEAR onset n_c 12.76, v 0.0343, t_c 23439 ps
NEAR started at n 13: D(100 ps) 0.985 +- 0.015 A^2/ps
NEAR started at n 300: D(100 ps) 5.991 +- 0.077 A^2/ps
NEAR saturation D 6.0008 A^2/ps = 6.001e-08 m^2/s, ratio 12.00
TOR long-lag relative bias 8.451e-04, bound 2.017e-03
TOR long-lag D 0.50042 A^2/ps = 5.0042e-09 m^2/s
TOR missed-image probability per frame at f=1/2: 2.2e-09
simulated run 100000 ps, 120 replicas
lag 1 ps LAT  D 4.8765 +- 0.5336, formula 4.7035 A^2/ps
lag 1 ps NEAR D 3.0221 +- 0.1200 A^2/ps
lag 1 ps TOR  D 0.5009 +- 0.0002, formula 0.5010 A^2/ps
lag 100 ps LAT  D 0.5686 +- 0.0093, formula 0.5664 A^2/ps
lag 100 ps NEAR D 2.5383 +- 0.1341 A^2/ps
lag 100 ps TOR  D 0.4983 +- 0.0020, formula 0.5004 A^2/ps
tests ok
```
